# How much warming shifts a million-Q silicon resonance by one linewidth

A laser is tuned to the centre of a narrow resonance in a silicon cavity near 1550 nm, and the transmitted light is steady. Then the chip warms slightly. The refractive index of silicon rises, the resonance moves to longer wavelength, and the laser, which has not moved, is left on the side of the line. How well must the temperature be held if the quality factor $Q$ is one million?

## The estimate

A standing wave fits into a silicon layer of thickness $L$ when a whole number $m$ of half-wavelengths fills it: $nL=m\lambda/2$, with $\lambda$ the vacuum wavelength and $n$ the index. At fixed $L$ and $m$, $\lambda$ is proportional to $n$, so
$$\frac{\delta\lambda}{\lambda}=\frac{\delta n}{n}=\frac{\beta\,\Delta T}{n},\qquad \beta=\frac{dn}{dT}.$$

The full width of the line at half maximum is $\lambda/Q$, as shown below. The shift equals this width when $\beta\Delta T/n=1/Q$, or
$$\Delta T=\frac{n}{Q\beta}.$$

Rough room-temperature values for silicon near 1550 nm are $n=3.48$ and $\beta=1.8\times10^{-4}\ \mathrm{K^{-1}}$. Hence
$$\Delta T=\frac{3.48}{10^6\times1.8\times10^{-4}\ \mathrm{K^{-1}}}=0.0193\ \mathrm{K}.$$

The answer is small because the line is narrow: a relative index change of one part in a million suffices. The estimate assumes that all the light is in silicon, that lengths are fixed, and that $n$ does not depend on wavelength. A real mode also extends into its surroundings and leaks, so these points need a derivation.

## What one linewidth means

Let $a(t)$ be the mode amplitude, scaled so that $|a|^2$ is the stored energy, with time factor $e^{-i\omega t}$. The definition of $Q$ is that the energy decays at the rate $\gamma=\omega_0/Q$. The amplitude then decays at $\gamma/2$, and with a drive $f e^{-i\omega t}$,
$$\dot a=\left(-i\omega_0-\frac{\gamma}{2}\right)a+f e^{-i\omega t}.$$

In the steady state $\dot a=-i\omega a$, which gives
$$|a|^2=\frac{|f|^2}{(\omega-\omega_0)^2+\gamma^2/4}
=\frac{4|f|^2/\gamma^2}{1+4(\omega-\omega_0)^2/\gamma^2}.$$

The energy is half its peak value at $\omega-\omega_0=\pm\gamma/2$, so the full width is $\gamma=\omega_0/Q$. For a narrow line the relative widths in frequency and wavelength are equal in size, which gives $\Delta\lambda=\lambda/Q$. Here that is 1.55 pm, or 193 MHz.

If the resonance moves by one full width while the laser stays put, the denominator becomes $1+4=5$. For a cavity fed through one port and read through another, the transmitted power is proportional to $|a|^2$ and falls to one fifth of its peak value. For a ring side-coupled to a single waveguide the line is a dip, and it is the depth of the dip that falls to one fifth. This is an observable criterion for the shift.

## The shift of an open resonance

Take layers between $x=x_a$ and $x=x_b$, with air outside and light travelling along $x$. With $k=\omega/c$ and relative permittivity $\varepsilon(x)=n^2$,
$$E''+k^2\varepsilon E=0.$$

A resonance has waves leaving on both sides and none arriving:
$$E'(x_b)=ikE(x_b),\qquad E'(x_a)=-ikE(x_a).$$

Energy is lost, so $k$ is complex: $k=k'(1-i/2Q)$. Its negative imaginary part gives the amplitude decay rate $\omega_0/2Q$ found above.

Let $E_0,k_0,\varepsilon_0$ describe the cold resonance and $E_1,k_1,\varepsilon_1$ the warm one. Multiply the warm equation by $E_0$, the cold one by $E_1$, subtract, and integrate:
$$\int_{x_a}^{x_b}(E_0E_1''-E_1E_0'')\,dx
=-\int_{x_a}^{x_b}(k_1^2\varepsilon_1-k_0^2\varepsilon_0)E_0E_1\,dx.$$

The left integrand is the derivative of $E_0E_1'-E_1E_0'$. At $x_b$ this quantity is $i(k_1-k_0)E_0E_1$. At $x_a$ it is $-i(k_1-k_0)E_0E_1$, but the lower limit enters with a minus sign, so the two ends add:
$$i(k_1-k_0)\left[E_0E_1\big|_{x_a}+E_0E_1\big|_{x_b}\right]
=-\int(k_1^2\varepsilon_1-k_0^2\varepsilon_0)E_0E_1\,dx.$$

To first order, set $E_1=E_0=E$ in the products and use $k_1^2\varepsilon_1-k_0^2\varepsilon_0=2k\,\delta k\,\varepsilon+k^2\delta\varepsilon$. Collecting the terms in $\delta k$ and dividing by $k^2$ gives
$$\frac{\delta k}{k}=-\frac{\int\delta\varepsilon\,E^2dx}
{2\int\varepsilon E^2dx+\dfrac{i}{k}\left(E_a^2+E_b^2\right)}.$$

Here $E_a$ and $E_b$ are the fields at the two ends. The integrals contain $E^2$, not $|E|^2$, because the cold equation was multiplied by the warm field and not by its complex conjugate. The end terms come from the outgoing waves. These are the marks of a non-Hermitian problem: the real part of $\delta k$ moves the line, and the imaginary part changes its decay rate.

First order requires that the field pattern barely changes. A shift of one linewidth meets this condition when the linewidth is far smaller than the distance to neighbouring modes. The laser then sees a large change although the mode itself has hardly been disturbed.

### The high-Q limit

The size of the end terms follows from the energy balance. The power leaving both ends is $P=\tfrac12c\varepsilon_0(|E_a|^2+|E_b|^2)$, where $\varepsilon_0$ now denotes the vacuum permittivity. Multiplying the wave equation by $E^*$ and integrating by parts gives $\int|E'|^2dx=k^2\int\varepsilon|E|^2dx+ik(|E_a|^2+|E_b|^2)$. For weak leakage the end terms are small, and since $|E'|$ is $|\omega|$ times the magnetic field $|B|$, the magnetic energy equals the electric energy to leading order. The stored energy is therefore $U=\tfrac12\varepsilon_0\int\varepsilon|E|^2dx$. If leakage is the sole loss, $\omega/Q=P/U$ gives
$$\frac{|E_a|^2+|E_b|^2}{k}=\frac1Q\int\varepsilon|E|^2dx.$$

Compared with $2\int\varepsilon|E|^2dx$, the end terms are smaller by a factor $2Q$. As all losses go to zero, $\varepsilon$ and $k$ become real and the fields at the two ends vanish. The equation and its boundary conditions are then real, and $E$ can be chosen real. Then $E^2$ may be replaced by $|E|^2$.

Warming changes the silicon permittivity by $\delta\varepsilon=2n\,\delta n=2n\beta\Delta T$. Writing this as $\varepsilon\,(2\beta\Delta T/n)$ and cancelling the factor 2,
$$\frac{\delta k}{k}=-\Gamma\frac{\beta\Delta T}{n},\qquad
\Gamma=\frac{\int_{\rm Si}\varepsilon|E|^2dx}{\int\varepsilon|E|^2dx}.$$

The minus sign means lower frequency and longer wavelength. Setting the size of the shift equal to $1/Q$ gives
$$\boxed{\Delta T=\frac{n}{Q\,\Gamma\,\beta}}$$

The first estimate is the case $\Gamma=1$. Light outside the silicon does not feel its index change, so a smaller $\Gamma$ demands more warming.

The same law holds for a closed, lossless cavity in three dimensions, where $\nabla\times\nabla\times\mathbf E=k^2\varepsilon\mathbf E$. Multiply the warm equation by $\mathbf E_0^*$ and integrate. With perfectly conducting walls, two integrations by parts move both curls onto $\mathbf E_0^*$ without wall terms, and the cold equation turns the left side into $k_0^2\int\varepsilon_0\mathbf E_0^*\cdot\mathbf E_1$. Hence $\int(k_1^2\varepsilon_1-k_0^2\varepsilon_0)\mathbf E_0^*\cdot\mathbf E_1\,dV=0$, which to first order gives the same $\delta k/k$ with volume integrals. For an open cavity of high $Q$ this is the leading approximation.

### A leaky case

The reduction to an energy fraction fails gradually as $Q$ falls. A cavity of the type described below, but with one mirror pair on each side and no absorption, has $Q=72$. Its complex shift per kelvin was found by solving for the resonance at temperatures 1 K above and below the reference. The open formula agrees with this result to a relative error of about $2\times10^{-9}$. The energy-fraction formula has a relative error of 2.2%, measured as the modulus of the complex difference divided by the modulus of the solved shift. Nearly all of this error is in the imaginary part; the real part, which moves the line, is wrong by only about 0.2%. The cause is plain: a real value of $\delta k/k$ leaves the ratio of the imaginary to the real part of $k$ unchanged, so it cannot describe a change in $Q$.

## A cavity with Q of one million

Consider a planar cavity of silicon and silica ($n_H=3.48$, $n_L=1.444$) designed for 1550 nm. The central silicon layer is $m=4$ half-waves thick, 891 nm. On each side are $N=7$ pairs of quarter-wave layers, silica first, with thicknesses 268 nm for silica and 111 nm for silicon.

In the confined mode the field has a maximum, of amplitude $A$, at each face of the central layer. It falls to zero across the first silica layer. Continuity of $E'$ at that zero requires $n_LA=n_HA'$, so the amplitude in the next silicon layer is $A'=A\,n_L/n_H$. That layer ends at a maximum and the pattern repeats. Each pair therefore multiplies the squared amplitude by
$$r=\left(\frac{n_L}{n_H}\right)^2=0.1722.$$

In a quarter-wave layer of thickness $\lambda/4n$ the mean of $|E|^2$ is half its maximum. A layer of amplitude $A_j$ thus contributes $n^2(A_j^2/2)(\lambda/4n)=nA_j^2\lambda/8$ to $\int\varepsilon|E|^2dx$. In units of $A^2\lambda/8$, the central layer, made of $2m$ quarter-waves, contributes $2mn_H$. The first silica layer gives $n_L$, the first mirror silicon layer $n_Hr=n_L^2/n_H$, and later pairs follow a geometric series. For two mirrors with many pairs,
$$S_{\rm Si}=2mn_H+\frac{2n_L^2/n_H}{1-r}=27.84+1.45=29.29,$$
$$S=S_{\rm Si}+\frac{2n_L}{1-r}=29.29+3.49=32.78.$$

Hence $\Gamma=29.29/32.78=0.894$. Integration of the computed field gives the same value to the digits shown.

The leakage follows from the same pattern. After $N$ pairs the squared field at each outer face is $A^2r^N$, to leading order in the small leakage. The energy balance gives
$$Q_{\rm rad}=\frac{k\int\varepsilon|E|^2dx}{|E_a|^2+|E_b|^2}
=\frac{2\pi}{\lambda}\,\frac{SA^2\lambda/8}{2A^2r^N}
=\frac{\pi S}{8r^N}=2.87\times10^6.$$

The complex resonance frequency of the full stack gives the same value to these digits.

Absorption supplies the remaining loss. An index $n+i\kappa$ in silicon changes $\varepsilon$ by $2in\kappa$, so the shift formula yields $\delta k/k=-i\kappa\Gamma/n$. Comparison with $-i/(2Q_{\rm abs})$ gives $1/Q_{\rm abs}=2\kappa\Gamma/n$. The value $\kappa=1.27\times10^{-6}$ was chosen to bring the total to one million:
$$\frac1Q=\frac1{2.87\times10^6}+\frac1{1.53\times10^6}=1.00\times10^{-6}.$$

The required warming is then
$$\Delta T=\frac{3.48}{10^6\times0.894\times1.8\times10^{-4}\ \mathrm{K^{-1}}}=0.0216\ \mathrm{K}.$$

Equivalently, the line moves by 71.6 pm/K and is 1.55 pm wide.

This result can be compared with the laser criterion. The transmission of the stack was computed at real frequency, with the laser fixed at the cold peak and the silicon index raised until the transmission fell to one fifth of its initial value. That happened at 0.0216 K, in agreement with the formula. The numerical output below gives further digits.

## What the estimate leaves out

Three omitted effects were sized by solving the stack again, with $\kappa$ held fixed and $Q=10^6$ kept in the definition of the linewidth. The coefficients are rough typical values, and each percentage is relative to 0.0216 K.

**Silica also warms.** With $dn/dT=1.0\times10^{-5}\ \mathrm{K^{-1}}$ for silica, the required warming falls by 1.6%. The effect is small because both the coefficient and the energy share of silica are small.

**The layers expand.** Stretching every length by a relative amount $\alpha\Delta T$ would stretch every resonant wavelength by the same factor. For silicon, $\alpha=2.6\times10^{-6}\ \mathrm{K^{-1}}$ is about 5% of $\beta/n=5.2\times10^{-5}\ \mathrm{K^{-1}}$. Letting each material expand freely at its own rate, with $\alpha=0.5\times10^{-6}\ \mathrm{K^{-1}}$ for silica, lowers the required warming by 4.9%.

**The silicon index depends on wavelength.** In the derivation, $2k\varepsilon\,\delta k$ must be replaced by $\delta k\,d(k^2n^2)/dk=2kn\,n_g\,\delta k$, where
$$n_g=\frac{d(kn)}{dk}=n-\lambda\frac{dn}{d\lambda}.$$
The last form uses $k\,d/dk=-\lambda\,d/d\lambda$. For $dn/d\lambda=-0.078\ \mathrm{\mu m^{-1}}$, $n_g=3.60$. The silicon part of the denominator grows by the factor $3.601/3.48$, that is, by 3.5%. Weighted by $\Gamma=0.894$, this raises the required warming by 3.1%, which is what the stack gives. The rise applies at a given $Q$. If the absorption and the mirrors are given instead, dispersion narrows the line in the same proportion as it slows the shift, and the warming for one actual linewidth is unchanged to leading order.

With all three effects the result is 0.0209 K, 3.4% below the simple stack formula. Partial cancellation makes the combined correction smaller than that from expansion alone.

## Heat, fluctuations and carriers

The light can supply the warming itself. Take a suspended silicon cavity of micron size with a rough thermal resistance $R_{\rm th}=5\times10^4$ K/W to its surroundings. A steady absorbed power
$$P=\frac{\Delta T}{R_{\rm th}}=\frac{0.0216\ \mathrm{K}}{5\times10^4\ \mathrm{K/W}}=0.43\ \mathrm{\mu W}$$
moves the line by its own width. This is absorbed power, not incident power.

Temperature also fluctuates in equilibrium. For a body exchanging energy with a bath, a state of energy $U_i$ has probability proportional to $e^{-U_i/k_BT}$. Differentiating the mean energy with respect to $T$ gives the heat capacity
$$C=\frac{d\langle U\rangle}{dT}=\frac{\langle U^2\rangle-\langle U\rangle^2}{k_BT^2}.$$

The rms energy fluctuation is therefore $T\sqrt{k_BC}$. Dividing by $C$ expresses it as a temperature, $\delta T=T\sqrt{k_B/C}$. For a heated volume of $1\ \mathrm{\mu m^3}$ and $1.66\times10^6\ \mathrm{J/(m^3K)}$, $C=1.66\times10^{-12}$ J/K, and at 300 K $\delta T=0.87$ mK. This is 4% of the warming for one linewidth. Since $\Delta T$ scales as $1/Q$ at fixed $\Gamma$, $n$ and $\beta$, the two would become equal near $Q=10^6/0.04=2.5\times10^7$ for this volume.

The same numbers test the assumption of slow warming. The thermal time $R_{\rm th}C$ is about 83 ns, while the photon energy lifetime $Q/\omega$ is 0.82 ns. The light therefore follows the temperature closely.

Free electrons and holes shift the line the other way. A free charge of mass $M$ in a field of frequency $\omega$ obeys $M\ddot x=qE$, so $x=-qE/(M\omega^2)$. For $N_p$ pairs per volume, with collisions neglected, the polarization changes the permittivity by
$$\delta\varepsilon=-\frac{N_pe^2}{\varepsilon_0\omega^2}\left(\frac1{M_e}+\frac1{M_h}\right).$$

Using $\delta n=\delta\varepsilon/2n$, with rough masses of 0.26 and 0.39 electron masses, the index change $-n/(Q\Gamma)=-3.9\times10^{-6}$ needs about $2\times10^{15}$ pairs per cubic centimetre. This simple free-carrier model probably overestimates the density needed. Empirical fits to silicon data, extrapolated to such low densities, show a stronger response, mainly from holes, and give roughly 3 to $6\times10^{14}$ pairs per cubic centimetre. If light creates such a density, the warming alone no longer determines the shift. This is not remote: with the absorption of the model, 0.43 µW absorbed corresponds to a stored energy $PQ_{\rm abs}/\omega\approx0.55$ fJ, and in a micron-sized silicon mode two-photon absorption at that energy can produce such densities, depending strongly on the mode volume and the carrier lifetime.

## Beside a real device

Silicon microrings and photonic-crystal cavities can reach $Q$ near one million, and silicon resonators near 1550 nm with a well-confined, TE-like mode typically shift by very roughly 70 to 80 pm/K. The model's 72 pm/K lies in that range. Its absorption, equivalent to 0.45 dB/cm, is comparable with the total loss of good silicon waveguides, but there much of the loss comes from scattering at rough walls. For a single mode of given total $Q$, that distinction does not alter the linewidth; it does alter the self-heating. In a ring, rough walls can also couple the two directions of travel and broaden or split the line, which the single-mode picture leaves out. The planar stack is a tractable stand-in for these devices, and deposited silicon layers may have a different index and absorption.

Under illumination the temperature need not be uniform, since light absorbed in the silicon can heat it more than its surroundings. If the silica stayed cold, its 1.6% contribution would vanish. Clamping by a substrate changes the 5% expansion term and adds strain-induced index changes, which are not calculated here. Mode shape can matter more: at $\Gamma=0.7$, with the other quantities fixed, the simple formula gives 0.028 K. At cryogenic temperatures $\beta$ is much smaller and the required warming correspondingly larger. The figure of 0.02 K belongs to silicon near room temperature, with most of the electric energy in the silicon.

## Calculated quantities

```
design wavelength: 1550 nm
silicon index: 3.48; silica index: 1.444
silicon dn/dT: 1.80e-04 1/K
mirror pairs per side: 7; core half-waves: 4
core thickness: 890.8 nm
quarter-wave Si: 111.4 nm
quarter-wave SiO2: 268.4 nm
total Q: 1.0000e+06
radiative Q, pole: 2.8694e+06; closed form: 2.8694e+06
absorptive Q: 1.5349e+06
silicon kappa: 1.269e-06
silicon absorption: 0.1029 1/cm
same absorption: 0.447 dB/cm
linewidth: 1.550 pm
linewidth in frequency: 193.4 MHz
photon energy lifetime: 0.823 ns
measured spectral width times Q: 1.000000
ratio r: 0.17218; S_Si: 29.288; S: 32.776
energy fraction, quadrature: 0.89356; closed: 0.89356
index change for one linewidth: 3.895e-06
warming, all energy in silicon: 0.01933 K
warming, stack formula: 0.02164 K
warming, from laser transmission: 0.02164 K
wavelength shift rate: 71.64 pm/K
peak transmission: 0.1215
transmission after warming / peak: 0.19999
one-pair cavity Q: 72.48
one-pair relative error, open formula: 1.6e-09
one-pair relative error, energy fraction: 2.17e-02
silica dn/dT: 1.0e-05 1/K
expansion Si: 2.6e-06; SiO2: 5.0e-07 1/K
silicon dn/dlambda: -0.078 1/um
silicon group index: 3.601
warming with silica dn/dT: 0.02130 K (-1.57 %)
warming with layer expansion: 0.02058 K (-4.89 %)
warming with silicon dispersion: 0.02231 K (+3.10 %)
warming with all three: 0.02090 K (-3.40 %)
thermal resistance: 5.0e+04 K/W
absorbed power for one linewidth: 0.433 uW
heat volume: 1.0 um^3
heat capacity per volume: 1.66e+06 J/(m^3 K)
rms temperature fluctuation at 300 K: 0.865 mK
fluctuation / one-linewidth warming: 0.0400
carrier masses: 0.26 and 0.39 electron masses
cancelling pair density: 1.962e+15 1/cm^3
```
